# Why oxygen vacancies alone do not make ZnO conduct at room temperature

**Q:** I have always explained the n-type conduction of undoped ZnO by oxygen vacancies. Removing a neutral oxygen atom leaves two electrons that the missing atom would have bound. The vacancy is therefore a double donor, and oxygen-poor material, which should have more vacancies, should conduct better. What is missing?

**A:** The energy needed to free those electrons. "Donor" says that a defect can be neutral or positively charged. It doesn't say which charge state occurs at 300 K. If there are no acceptors to take them, a donor whose level lies far below the conduction band keeps nearly all its electrons.

Hybrid functionals, which mix a fraction of exact exchange into a density functional, place the level between the neutral and doubly positive vacancy roughly 1 eV below the conduction-band minimum. The value shifts with the exchange fraction and with the finite-size corrections for charged cells. I take it as a rough input, and we can ask later how wrong it may be.

**Q:** What does "the level" mean for a defect that can lose two electrons?

**A:** It is the Fermi energy at which two charge states have equal formation energy. Measure energies from the conduction-band minimum, so that the Fermi energy $E_F$ is negative when it lies in the gap. Let $d_1$ be the energy needed to lift the first electron from the vacancy to the band minimum, and $d_2$ that for the second. A removed electron ends in the reservoir at $E_F$, so each one adds $E_F$ to the cost:

$$E(+)-E(0)=E_F+d_1,$$
$$E(2+)-E(0)=2E_F+d_1+d_2.$$

Setting the second difference to zero gives

$$E_F=-\frac{d_1+d_2}{2}\equiv-\Delta .$$

The depth of the $(2+/0)$ level is thus the mean ionization energy per electron. Define also $U=d_2-d_1$. Ordinary repulsion makes the second electron harder to remove, so that $U>0$. For this vacancy the atoms around it relax strongly when it is ionized, and calculations give $U<0$.

With $U<0$ the singly charged state never has the lowest energy. To lie below the neutral state it needs $E_F<-d_1$. To lie below the doubly charged state it needs $E_F>-d_2$. Both can hold only if $d_2>d_1$, which contradicts $U<0$.

**Q:** Then the second electron is easier to remove than the first. Doesn't that help?

**A:** It helps after the first has gone, but both costs must be paid. Let us count. I assume thermal equilibrium in the dark, isolated vacancies of fixed density $N$, and a band filled sparsely enough for Boltzmann statistics:

$$n=N_c e^{E_F/kT},\qquad N_c=2\left(\frac{2\pi m^*kT}{h^2}\right)^{3/2}.$$

Here $n$ is the electron density and $m^*$ the band mass. The neutral vacancy holds a spin pair, which is one state. The singly charged one has an unpaired spin, which gives two states. The doubly charged one again has one state. Hence

$$\frac{N_+}{N_0}=2e^{-(E_F+d_1)/kT},\qquad
\frac{N_{2+}}{N_0}=e^{-(2E_F+2\Delta)/kT}.$$

Since $e^{-E_F/kT}=N_c/n$, these become

$$\frac{N_+}{N_0}=\frac{a}{n},\qquad \frac{N_{2+}}{N_0}=\frac{b}{n^2},$$
$$a=2N_ce^{-d_1/kT},\qquad b=n_1^2,\qquad n_1=N_ce^{-\Delta/kT}.$$

The density $n_1$ is what the band would hold if the Fermi energy sat at the $(2+/0)$ level.

Neutrality fixes $n$. With no other dopants and negligible holes, $n=N_++2N_{2+}$. The total is $N=N_0(1+a/n+b/n^2)$, so

$$n=N\,\frac{a/n+2b/n^2}{1+a/n+b/n^2}
=N\,\frac{an+2b}{n^2+an+b}.$$

Multiplying by the denominator and collecting powers,

$$n^3+an^2+(b-Na)n-2Nb=0 .$$

Whatever the sign of $b-Na$, the coefficients change sign once, so there is one positive root.

**Q:** Can I see how that root depends on the depth without solving a cubic?

**A:** Yes, when few vacancies are ionized. Then $N_0\approx N$, and neutrality reduces to

$$n=\frac{Na}{n}+\frac{2Nb}{n^2}.$$

If the doubly charged vacancies supply most of the electrons, we drop the first term:

$$n\approx(2Nn_1^2)^{1/3}=(2NN_c^2)^{1/3}e^{-2\Delta/3kT}.$$

If the singly charged ones do, we drop the second:

$$n\approx\sqrt{Na}=\sqrt{2NN_c}\,e^{-d_1/2kT}.$$

The factor $2/3$ comes from charge balance: one ionization costs $2\Delta$ and releases two electrons, and the law of mass action contains $N_{2+}n^2\propto n^3$.

**Q:** Put in numbers for ZnO.

**A:** I use rough ZnO-like values: $m^*=0.28$ electron masses, a gap of 3.4 eV, $\Delta=1.0$ eV and $U=-0.8$ eV. Then $d_1=\Delta-U/2=1.4$ eV and $d_2=\Delta+U/2=0.6$ eV. I choose $N=10^{18}$ cm$^{-3}$. At 300 K, $kT=0.02585$ eV and $N_c=3.72\times10^{18}$ cm$^{-3}$, so

$$n_1=N_ce^{-1.0/0.02585}=59\ \text{cm}^{-3}.$$

The cube-root estimate is

$$n\approx\left[2\times10^{18}\times(59.03)^2\right]^{1/3}
=1.91\times10^7\ \text{cm}^{-3}.$$

A numerical solution of neutrality, with the Fermi–Dirac integral for the band and both charged states kept, gives $1.95\times10^7$ cm$^{-3}$. The estimate is 2% below it because it omits the singly charged vacancies. The solution has $N_+=1.16\times10^6$ and $N_{2+}=9.17\times10^6$ cm$^{-3}$, so about one ionized vacancy in nine is singly charged. Negative $U$ forbids that state as the lowest in energy, but does not remove it from the small thermally ionized population.

Unintentionally doped ZnO often has a rough $10^{16}$ to $10^{17}$ electrons per cm$^3$. Even the lower figure exceeds the vacancy supply by a factor of $5\times10^8$.

**Q:** Perhaps your sample simply has too few vacancies.

**A:** Density is a weak lever here, since $n$ grows only as $N^{1/3}$ or $N^{1/2}$ in the two limits. Take an absurd case: count every oxygen site as an independent vacancy. With lattice constants of 0.325 and 0.521 nm and two oxygen atoms per hexagonal cell, the site density is

$$\frac{2}{(\sqrt3/2)(0.325)^2(0.521)}\ \text{nm}^{-3}
=4.2\times10^{22}\ \text{cm}^{-3}.$$

The same equations give $1.1\times10^9$ cm$^{-3}$, still $10^7$ times too few. This is no description of a crystal, which would no longer exist. It shows that, within the isolated-defect model and at this depth and this $U$, adding vacancies cannot close the gap.

**Q:** Then how shallow would the level have to be?

**A:** Keep only the neutral and doubly charged states. The cubic becomes $n^3+bn=2Nb$, so

$$b=\frac{n^3}{2N-n},\qquad n_1=n\sqrt{\frac{n}{2N-n}}.$$

Since $\Delta=kT\ln(N_c/n_1)$,

$$\Delta=kT\ln\left[\frac{N_c}{n}\sqrt{\frac{2N-n}{n}}\right].$$

For $n=10^{16}$ and $N=10^{18}$ cm$^{-3}$ the square root is $\sqrt{199}=14.1$, and

$$\Delta=0.02585\ln(371.8\times14.1)=0.22\ \text{eV}.$$

The three-state solution at the same $U$ agrees to this precision. At that depth, however, $d_2=0.22-0.40=-0.18$ eV, so the localized singly charged state would lie above the doubly charged vacancy plus a band-edge electron, and the three states no longer suffice. A doubly charged centre also binds a band electron in a hydrogen-like state, which the effective-mass model puts about $2^2\times13.6\ \text{eV}\times0.28/8.5^2=0.21$ eV below the band edge. With that state included, singly charged vacancies outnumber doubly charged ones by about 19 to 1 at $n=10^{16}$ cm$^{-3}$, and the required depth becomes 0.25 eV. At the depths of 1.0 and 0.50 eV used elsewhere with this $U$, the extra state changes $n$ by less than 1%. Either way, this is a very different defect from one with a level near 1 eV.

**Q:** Your result also rests on $U$. What if the calculations have that wrong?

**A:** It matters more than one might expect. Hold $\Delta$ at 1.0 eV and set $U=0$, so that $d_1$ falls from 1.4 to 1.0 eV. Single ionization now dominates. Here $a=2n_1=118$ cm$^{-3}$, and

$$n\approx\sqrt{10^{18}\times118}=1.09\times10^{10}\ \text{cm}^{-3}.$$

That is about 560 times the earlier density, yet still a million times below $10^{16}$ cm$^{-3}$. For large positive $U$, the depth to compare with $kT$ is $d_1$, and quoting $\Delta$ alone would mislead.

**Q:** And the error in the hybrid level itself? You also left out entropy, screening and electric fields.

**A:** Let us push them all in the direction that favours your explanation.

- Level error: I allow 0.30 eV.
- Entropy: the exponentials should contain free energies. If ionization softens the lattice and adds $5k_B$ per electron, an assumed allowance, the effective depth falls by $5kT=0.129$ eV.
- Screening: mobile electrons lower the energy of a charge $Ze$ by $Z^2e^2/(8\pi\epsilon_0\epsilon L)$, with $L$ the Debye length. For $Z=2$, this is $e^2/(4\pi\epsilon_0\epsilon L)$ per electron. I take $\epsilon=8.5$ and $L=12.6$ nm, the value for $7.6\times10^{16}$ electrons per cm$^3$. The shift is $1.44/(8.5\times12.6)=0.013$ eV. The freed electrons are screened as well; counting them would make the shift 0.020 eV and raise the density found below by about 20%.
- Field: an electron leaving a doubly charged centre sees the energy $-2C/(\epsilon_\infty r)-eFr$, with $C=e^2/(4\pi\epsilon_0)=1.44$ eV nm. Its maximum lies at $r=\sqrt{2C/(\epsilon_\infty eF)}$, which lowers the barrier by $2\sqrt{2CeF/\epsilon_\infty}$. For $F=0.01$ MV/cm and $\epsilon_\infty=3.7$ this is 0.056 eV. The lowering grows as $\sqrt F$ and reaches 0.31 eV at 0.3 MV/cm, so this trial does not cover the high-field regions of devices.

The last item changes an emission barrier, not an equilibrium level. Subtracting it anyway makes the trial harsher. The depth becomes

$$1.00-0.30-0.129-0.013-0.056=0.50\ \text{eV}.$$

With $U$ unchanged, the solution is $7.3\times10^{12}$ cm$^{-3}$, still about 1400 times short of $10^{16}$ cm$^{-3}$. This margin relies on $U$ not being clearly positive. At the same depth, $U=0$ gives $1.7\times10^{14}$ cm$^{-3}$, and $U=+0.4$ eV, for which $d_1$ is only 0.30 eV, gives about $8\times10^{15}$ cm$^{-3}$. A 20% larger mass, taken separately in the original example, raises $n$ by 20%, because $n\propto N_c^{2/3}\propto m^*$ in the cube-root limit.

**Q:** Could electrons hop from vacancy to vacancy without entering the conduction band?

**A:** That needs overlap between their bound states. A band-mass estimate of the decay length is $\hbar/\sqrt{2m^*\Delta}=0.37$ nm. It is crude for so compact a state. At $10^{18}$ cm$^{-3}$, the sphere containing one vacancy on average has radius 6.2 nm. The factor $e^{-2\times6.2/0.37}$ is of order $10^{-15}$, so a defect band is not expected at this density. Clustered vacancies would need a separate treatment.

**Q:** But oxygen-poor samples that conduct better would still point to vacancies, wouldn't they?

**A:** They would point to something favoured by oxygen-poor conditions. The formation energy of any defect that lacks an oxygen atom contains $+\mu_O$, the chemical potential of the oxygen put back in the reservoir. Lowering $\mu_O$ favours the vacancy. At fixed hydrogen chemical potential and Fermi energy, it lowers the formation energy of hydrogen sitting on an oxygen site by the same amount. Calculations find that defect to be a shallow donor. The correlation alone cannot separate the two.

Nor does a semilocal density functional settle the matter. Such functionals give ZnO a gap of roughly 1 eV or less, against about 3.4 eV. The gap error exceeds 2 eV, while for the negative $U$ assumed here, a useful donor and an ineffective one differ only by having their levels at about 0.25 and 1.0 eV.

**Q:** Suppose a shallow donor is present. Do the vacancies add to its electrons?

**A:** Almost nothing, because the shallow donor raises $E_F$ and drives the vacancies towards neutrality. In the effective-mass model its depth is

$$13.6\ \text{eV}\times\frac{0.28}{8.5^2}=0.053\ \text{eV}.$$

For $N_D=10^{17}$ cm$^{-3}$ such donors, each with two spin states when neutral, $(N_D-n)/n=2e^{(E_F+0.053\,\text{eV})/kT}$. Solving this with the band filling gives $n=7.6\times10^{16}$ cm$^{-3}$ and $E_F=-0.10$ eV. The vacancies, still at $10^{18}$ cm$^{-3}$, then release $3\times10^{-4}$ electrons per cm$^3$, and the shallow donors recapture about a fifth of these. On average that is one electron in a few litres of crystal.

The contrast is plain in the resistivity $\rho=1/(en\mu)$. With the same rough mobility of 150 cm$^2$/Vs in both cases, the shallow donors alone give 0.55 $\Omega$ cm and the vacancies alone $2\times10^9$ $\Omega$ cm.

**Q:** So are the vacancies electrically irrelevant?

**A:** Not if there are acceptors. An acceptor offers a low-lying state, and the vacancy can fill it without sending an electron to the conduction band. Let the acceptor density be $N_A<2N$, with $n\ll N_A$ and few singly charged vacancies. Neutrality gives $2N_{2+}=N_A$, hence $N_0=N-N_A/2$. From $N_{2+}/N_0=n_1^2/n^2$,

$$n=n_1\sqrt{\frac{N_0}{N_{2+}}}
=n_1\sqrt{\frac{2N-N_A}{N_A}}.$$

For $N_A=10^{16}$ cm$^{-3}$ this is $59.03\times\sqrt{199}=8.3\times10^2$ cm$^{-3}$, over $10^4$ times below the uncompensated value. The vacancies have filled all the acceptors, which could otherwise have supplied holes if their levels were close enough to the valence band. They can therefore obstruct p-type doping while being useless as a source of n-type conduction.

**Q:** Which real circumstances could overturn your conclusion?

**A:** For real ZnO, the mass, gap and permittivities used here are typical rough values, the level is a rough hybrid-functional result, and the vacancy density is a choice. One assumption that can fail in films and devices is that vacancies are the only dopants. Hydrogen and group-III impurities can be present, and in the example $10^{17}$ cm$^{-3}$ shallow donors move $n$ from $2\times10^7$ to $7.6\times10^{16}$ cm$^{-3}$.

Temperature also matters. With the density, depth, $U$ and mass held fixed, the vacancy-only model gives $1.7\times10^{10}$ cm$^{-3}$ at 400 K and $4.7\times10^{15}$ cm$^{-3}$ at 1000 K. As the only dopants, vacancies can thus supply appreciable electrons at growth temperature. Beside $10^{17}$ cm$^{-3}$ shallow donors at 1000 K, they would still supply only about 0.05% of the electrons. The real gap narrows on heating and the level may move with it, so the hot value is only indicative. If equilibrium is maintained on cooling, those electrons are recaptured.

Light is a separate exception. It can ionize vacancies directly, and if lattice relaxation creates a barrier to recapture, the electrons may persist after the light is off. Such conduction is not thermal ionization, and the equilibrium equations do not describe it.

**Q:** What would I look for if vacancies really were the thermal source?

**A:** A strong temperature dependence of the carrier density. If isolated vacancies were the sole dopants, weakly and mainly doubly ionized, $n$ would have an activation energy of $2\Delta/3$, or 0.67 eV for $\Delta=1.0$ eV, apart from the factor $N_c^{2/3}\propto T$. With fixed compensation in the regime above, $n\propto n_1$ and the activation energy would be the full $\Delta$, apart from the factor $N_c\propto T^{3/2}$. A bulk carrier density of $10^{16}$ cm$^{-3}$ at 300 K that changes little on moderate cooling fits neither case, provided the sample is in thermal equilibrium. Electrons left over from earlier illumination, or a conducting surface layer, must be ruled out first. What remains calls for a shallower source, whose identity must be established by other evidence.
